# Detuning two interface resonances across a tunnel barrier: a program that tests the result

```python
"""
Two interface resonances, one on each side of a tunnel barrier.
Levels: E0 + D/2 (left) and E0 - D/2 (right), with E0 = 0 here.
GL, GR: full widths from the leads; t: coupling through the barrier.
Result under test, the transmission at the midpoint energy E0:
  T = 16 GL GR t^2 / [(D^2 + GL GR + 4 t^2)^2 + D^2 (GL - GR)^2]
Also tested: half-suppression detuning, far-detuned peak, energy integral,
exponential barrier coupling, and a bound on direct tunnelling.
Energies in eV, lengths in nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq


def midpoint_formula(D, GL, GR, t):
    return 16*GL*GR*t**2 / ((D**2 + GL*GR + 4*t**2)**2 + D**2*(GL - GR)**2)


def area_formula(D, GL, GR, t):
    g = (GL + GR)/2
    rate = 2*t**2*g/(D**2 + g**2)
    return 2*np.pi*GL*GR*rate/(GL*GR + rate*(GL + GR))


def half_detuning_formula(GL, GR, t):
    a, b2 = GL*GR + 4*t**2, (GL - GR)**2
    return np.sqrt((-(2*a + b2) + np.sqrt((2*a + b2)**2 + 4*a**2))/2)


def wave_matching(E, inner, GL, GR, V=5.0):
    """Solve for reflected, inner and transmitted amplitudes of a chain.
    Leads have hopping -V; end couplings give widths GL, GR at E = 0."""
    M = len(inner)
    phase = np.exp(1j*np.arccos(-E/(2*V)))
    wL, wR = np.sqrt(GL*V/2), np.sqrt(GR*V/2)
    A = np.zeros((M + 2, M + 2), complex)
    rhs = np.zeros(M + 2, complex)
    A[0, 0], A[0, 1] = E + V*phase, wL
    rhs[0] = -(E + V/phase)
    A[1:M+1, 1:M+1] = E*np.eye(M) - inner
    A[1, 0] += wL
    rhs[1] = -wL
    A[M, M+1] += wR
    A[M+1, M+1], A[M+1, M] = E + V*phase, wR
    return abs(np.linalg.solve(A, rhs)[-1])**2


def two_sites(D, t):
    return np.array([[D/2, t], [t, -D/2]])


def spectrum(E, D, GL, GR, t):
    """Transmission from numerical inversion of the open two-level matrix."""
    E = np.atleast_1d(E)
    H = two_sites(D, t) - 0.5j*np.diag([GL, GR])
    G = np.linalg.inv(E[:, None, None]*np.eye(2) - H)
    return GL*GR*abs(G[:, 1, 0])**2


# Energy grid covering the whole real axis: E = scale * tan(theta)
n_grid, scale = 100000, 0.05
theta = (np.arange(n_grid) + 0.5)*np.pi/n_grid - np.pi/2
E_grid = scale*np.tan(theta)
weight = scale/np.cos(theta)**2*np.pi/n_grid


def area_numeric(D, GL, GR, t):
    return np.sum(weight*spectrum(E_grid, D, GL, GR, t))


def thermal_average(D, GL, GR, t, kT):
    x = np.clip(abs(E_grid)/(2*kT), 0, 300)
    window = 1/(4*kT*np.cosh(x)**2)
    return np.sum(weight*window*spectrum(E_grid, D, GL, GR, t))


def barrier_matching(kd, ratio):
    """Rectangular barrier; ratio = lead velocity / (kappa / barrier mass)."""
    dn, up = np.exp(-kd), np.exp(kd)
    A = np.array([[-1, 1, 1, 0],
                  [1j*ratio, -1, 1, 0],
                  [0, dn, up, -1],
                  [0, -dn, up, -1j*ratio]], complex)
    return abs(np.linalg.solve(A, np.array([1, 1j*ratio, 0, 0]))[3])**2


# ---------- inputs of the worked example ----------
phi, mass, d = 2.0, 0.5, 1.0          # rough barrier values: eV, m_e, nm
t0, GL, GR = 1.0, 0.03, 0.05          # chosen model values: eV
D_main = 0.10                         # eV
breakdown = 10.0                      # rough, MV/cm
k_par = 2.0                           # chosen, from barrier band edge, 1/nm
kappa = np.sqrt(2*mass*const.m_e*phi*const.e)/const.hbar*1e-9
t = t0*np.exp(-kappa*d)

# ---------- tests ----------
# Midpoint formula against wave matching, weak to strong coupling
for gl, gr, tt in [(GL, GR, t), (0.04, 0.04, 0.001), (0.01, 0.08, 0.04)]:
    values = []
    for D in np.linspace(0, 0.4, 21):
        exact = wave_matching(0.0, two_sites(D, tt), gl, gr)
        assert np.isclose(exact, midpoint_formula(D, gl, gr, tt), rtol=1e-8)
        values.append(exact)
    assert np.all(np.diff(values) < 0)
    root = brentq(lambda D: wave_matching(0.0, two_sites(D, tt), gl, gr)
                  - values[0]/2, 1e-6, 0.4)
    assert np.isclose(root, half_detuning_formula(gl, gr, tt), rtol=1e-6)

# Product of Lorentzians and equal-width half point at weak coupling
tw = 1e-5
S_weak = (wave_matching(0.0, two_sites(D_main, tw), GL, GR)
          / wave_matching(0.0, two_sites(0.0, tw), GL, GR))
lorentz = GL**2*GR**2/((D_main**2 + GL**2)*(D_main**2 + GR**2))
assert np.isclose(S_weak, lorentz, rtol=1e-5)
root = brentq(lambda D: wave_matching(0.0, two_sites(D, tw), 0.04, 0.04)
              / wave_matching(0.0, two_sites(0.0, tw), 0.04, 0.04) - 0.5,
              1e-6, 0.4)
assert np.isclose(root, 0.04*np.sqrt(np.sqrt(2) - 1), rtol=1e-5)

# Constant-width approximation away from the midpoint (wide lead band)
for E in (-0.08, -0.05, 0.02, 0.05, 0.08):
    chain = wave_matching(E, two_sites(D_main, t), GL, GR)
    assert np.isclose(chain, spectrum(E, D_main, GL, GR, t)[0], rtol=0.02)

# Explicit barrier sites: effective coupling and its exponential decay
U, Vb, c = 3.0, 1.0, 0.5
q = np.arccosh(U/(2*Vb))
chain_T = []
for N in (6, 7):
    H = np.zeros((N + 2, N + 2))
    H[range(1, N+1), range(1, N+1)] = U
    for j in range(N + 1):
        H[j, j+1] = H[j+1, j] = -c if j in (0, N) else -Vb
    shift = c**2*np.exp(-q)/Vb        # cancels the barrier's level shift
    H[0, 0], H[-1, -1] = shift + D_main/2, shift - D_main/2
    chain_T.append(wave_matching(0.0, H, GL, GR))
    t_eff = 2*c**2*np.sinh(q)/Vb*np.exp(-q*(N + 1))
    assert np.isclose(chain_T[-1], midpoint_formula(D_main, GL, GR, t_eff),
                      rtol=2e-3)
assert np.isclose(chain_T[1]/chain_T[0], np.exp(-2*q), rtol=2e-3)

# Energy integral and power laws of the tails
for D, tt in [(0.0, t), (D_main, t), (0.05, 0.04), (0.2, 0.001)]:
    assert np.isclose(area_numeric(D, GL, GR, tt),
                      area_formula(D, GL, GR, tt), rtol=1e-6)
slope_mid = np.log2(spectrum(0.0, 4.0, GL, GR, t)[0]
                    / spectrum(0.0, 2.0, GL, GR, t)[0])
slope_area = np.log2(area_numeric(4.0, GL, GR, t)
                     / area_numeric(2.0, GL, GR, t))
assert abs(slope_mid + 4) < 0.01 and abs(slope_area + 2) < 0.01

# Highest peak at large detuning lies at the narrower level
E_far = np.linspace(-0.7, 0.7, 28001)
far = spectrum(E_far, 1.0, GL, GR, t)
assert np.isclose(far.max(), 4*t**2*GR/GL, rtol=0.02)
assert abs(E_far[far.argmax()] - 0.5) < 0.002

# Away from the midpoint, detuning can raise the transmission
off_0 = spectrum(0.05, 0.0, GL, GR, t)[0]
off_D = spectrum(0.05, D_main, GL, GR, t)[0]
assert off_D > off_0

# Thermal average: cold limit is the midpoint, hot limit is the integral
kT4, kT300 = (const.k*T/const.e for T in (4.0, 300.0))
cold = thermal_average(D_main, GL, GR, t, kT4)
assert np.isclose(cold, midpoint_formula(D_main, GL, GR, t), rtol=0.01)
hot = thermal_average(D_main, GL, GR, t, 20.0)*80.0
assert np.isclose(hot, area_formula(D_main, GL, GR, t), rtol=0.01)

# Direct tunnelling through a rectangular barrier never exceeds the bound
T_direct = 1/np.cosh(kappa*d)**2
for ratio in (0.1, 0.5, 1.0, 2.0, 10.0):
    assert barrier_matching(kappa*d, ratio) <= T_direct*(1 + 1e-8)
assert np.isclose(barrier_matching(kappa*d, 1.0), T_direct, rtol=1e-8)

# ---------- worked example ----------
T_zero = midpoint_formula(0.0, GL, GR, t)
T_main = midpoint_formula(D_main, GL, GR, t)
print(f"barrier height (rough) = {phi:.1f} eV")
print(f"barrier mass (rough) = {mass:.1f} electron masses")
print(f"barrier thickness = {d:.1f} nm")
print(f"coupling prefactor t0 = {t0:.1f} eV")
print(f"widths GL, GR = {GL:.3f}, {GR:.3f} eV")
print(f"decay constant kappa = {kappa:.3f} 1/nm")
print(f"coupling t = {t:.5f} eV")
print(f"GL*GR = {GL*GR:.3e} eV^2; 4t^2 = {4*t**2:.3e} eV^2")
print("suppression S = value at D / value at D=0 (no unit)")
area0 = area_numeric(0.0, GL, GR, t)
warm0 = thermal_average(0.0, GL, GR, t, kT300)
for D in (0.0, 0.02, 0.05, 0.10, 0.20):
    Tm = midpoint_formula(D, GL, GR, t)
    Sa = area_numeric(D, GL, GR, t)/area0
    Sw = thermal_average(D, GL, GR, t, kT300)/warm0
    print(f"D={D:.2f} eV: Tmid={Tm:.3e} Smid={Tm/T_zero:.4f} "
          f"Sintegral={Sa:.4f} S300K={Sw:.4f}")
print(f"weak-coupling S at D=0.10 eV = {lorentz:.4f}")
print(f"half-suppression D = {half_detuning_formula(GL, GR, t):.4f} eV")
print(f"tail exponents: midpoint {slope_mid:.3f}, integral {slope_area:.3f}")
E_fine = np.linspace(-0.15, 0.15, 30001)
peak = spectrum(E_fine, D_main, GL, GR, t)
print(f"highest peak at D=0.10 eV: T = {peak.max():.4f}")
print(f"  at energy E-E0 = {E_fine[peak.argmax()]:.4f} eV")
print(f"T at E-E0=0.05 eV: D=0 {off_0:.4f}, D=0.10 eV {off_D:.4f}")
G0 = const.e**2/const.h*1e6
print(f"channel conductance at 0 K, D=0: {G0*T_zero:.3f} microsiemens")
print(f"channel conductance at 0 K, D=0.10 eV: {G0*T_main:.4f} microsiemens")

print("neglected effects, sized for D=0.10 eV:")
warm = thermal_average(D_main, GL, GR, t, kT300)
print(f"kT at 300 K = {kT300:.5f} eV")
print(f"thermal mean T: 4 K {cold:.3e}, 300 K {warm:.3e}")
print(f"300 K mean T at D=0 = {warm0:.4f}")
print(f"direct tunnelling bound = {T_direct:.3e}")
low = (np.sqrt(T_main) - np.sqrt(T_direct))**2
high = (np.sqrt(T_main) + np.sqrt(T_direct))**2
print(f"T with direct path but no single-level paths added: {low:.3e} to {high:.3e}")
D_cross = brentq(lambda D: midpoint_formula(D, GL, GR, t) - T_direct, 0.01, 5)
print(f"D where Tmid equals direct bound = {D_cross:.3f} eV")
print(f"in-plane wavevector tried, from barrier band edge = {k_par:.1f} 1/nm")
for mass_ratio in (1.0, 2.0):
    tk = t0*np.exp(-d*np.sqrt(kappa**2 + mass_ratio*k_par**2))
    Tk = midpoint_formula(D_main, GL, GR, tk)
    Sk = Tk/midpoint_formula(0.0, GL, GR, tk)
    print(f"  mass ratio normal/in-plane {mass_ratio:.0f}: t={tk:.5f} eV, "
          f"Tmid={Tk:.3e}, Smid={Sk:.4f}")
field = D_main/d*10.0                 # 1 V/nm = 10 MV/cm
print(f"if bias makes D: V = {D_main:.2f} V, field = {field:.2f} MV/cm")
print(f"  rough breakdown field = {breakdown:.0f} MV/cm")
tilt = quad(lambda x: np.sqrt(1 + D_main/phi*(x - 0.5)), 0, 1)[0]
t_change = np.exp(-kappa*d*(tilt - 1)) - 1
print(f"  change of t by barrier tilt, at midpoint energy = {100*t_change:.3f} percent")
edges = np.linspace(-D_main/2, D_main/2, 20001)
centres = (edges[1:] + edges[:-1])/2
window_mean = spectrum(centres, D_main, GL, GR, t).mean()
print(f"  mean T over bias window at 0 K, constant t = {window_mean:.4f}")
print(f"  window mean / T(D=0) = {window_mean/T_zero:.4f}")
print("PASS")
```

Printed output:

```
barrier height (rough) = 2.0 eV
barrier mass (rough) = 0.5 electron masses
barrier thickness = 1.0 nm
coupling prefactor t0 = 1.0 eV
widths GL, GR = 0.030, 0.050 eV
decay constant kappa = 5.123 1/nm
coupling t = 0.00596 eV
GL*GR = 1.500e-03 eV^2; 4t^2 = 1.419e-04 eV^2
suppression S = value at D / value at D=0 (no unit)
D=0.00 eV: Tmid=3.159e-01 Smid=1.0000 Sintegral=1.0000 S300K=1.0000
D=0.02 eV: Tmid=1.967e-01 Smid=0.6227 Sintegral=0.8141 S300K=0.7961
D=0.05 eV: Tmid=4.691e-02 Smid=0.1485 Sintegral=0.4120 S300K=0.3596
D=0.10 eV: Tmid=6.104e-03 Smid=0.0193 Sintegral=0.1490 S300K=0.0905
D=0.20 eV: Tmid=4.867e-04 Smid=0.0015 Sintegral=0.0419 S300K=0.0091
weak-coupling S at D=0.10 eV = 0.0165
half-suppression D = 0.0250 eV
tail exponents: midpoint -3.999, integral -2.000
highest peak at D=0.10 eV: T = 0.0223
  at energy E-E0 = 0.0481 eV
T at E-E0=0.05 eV: D=0 0.0064, D=0.10 eV 0.0220
channel conductance at 0 K, D=0: 12.239 microsiemens
channel conductance at 0 K, D=0.10 eV: 0.2365 microsiemens
neglected effects, sized for D=0.10 eV:
kT at 300 K = 0.02585 eV
thermal mean T: 4 K 6.105e-03, 300 K 8.141e-03
300 K mean T at D=0 = 0.0900
direct tunnelling bound = 1.419e-04
T with direct path but no single-level paths added: 4.384e-03 to 8.107e-03
D where Tmid equals direct bound = 0.275 eV
in-plane wavevector tried, from barrier band edge = 2.0 1/nm
  mass ratio normal/in-plane 1: t=0.00409 eV, Tmid=2.911e-03, Smid=0.0178
  mass ratio normal/in-plane 2: t=0.00287 eV, Tmid=1.447e-03, Smid=0.0172
if bias makes D: V = 0.10 V, field = 1.00 MV/cm
  rough breakdown field = 10 MV/cm
  change of t by barrier tilt, at midpoint energy = 0.013 percent
  mean T over bias window at 0 K, constant t = 0.0096
  window mean / T(D=0) = 0.0303
PASS
```
